# Filling Kinetics of Charged Dislocation Traps: a program that tests the result

```python
"""Filling of dislocation traps through a barrier that grows with trapped charge.

Result under test: if d(lam)/dt = G0*exp(-lam/lam0), with lam(0) = 0, then
    lam(t) = lam0*ln(1 + t/tau),   tau = lam0/G0,
which is G0*t for t << tau and gains lam0*ln(10) per decade for t >> tau.
lam   : trapped electrons per nm of dislocation
alpha : barrier per unit line charge (eV nm), barrier = alpha*lam
lam0  : kT/alpha;  G0 = sigma*v*n*N_L, the barrier-free filling rate
N_L   : trap sites per nm;  L_D : Debye length;  r0 : core radius
A     : q^2/(2 pi eps) in eV nm
Energies are in eV, lengths in nm and times in s unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import (quad, solve_ivp, solve_bvp, trapezoid,
                             cumulative_trapezoid)
from scipy.optimize import brentq
from scipy.special import k0, k1, exp1

# ---------- inputs: rough values for lightly doped n-type GaN; trap data assumed ----------
T = 300.0
eps_r = 9.5
mass_ratio = 0.20
n_cm3 = 1e16
sigma_cm2 = 1e-17
site_spacing = 0.52
r0 = 0.5
disl_density_cm2 = 1e8
trap_depth = 0.55
mobility = 800.0

# ---------- derived quantities ----------
q = const.e
kT = const.k * T / q
mass = mass_ratio * const.m_e
A = q / (2 * np.pi * const.epsilon_0 * eps_r) * 1e9
n_nm3 = n_cm3 * 1e-21
L_D = np.sqrt(kT / (2 * np.pi * A * n_nm3))
alpha = A * k0(r0 / L_D)
lam0 = kT / alpha
N_L = 1 / site_spacing
v_cm = np.sqrt(8 * const.k * T / (np.pi * mass)) * 100
site_rate = sigma_cm2 * v_cm * n_cm3
G0 = site_rate * N_L
tau = lam0 / G0
Nc_cm3 = 2 * (2 * np.pi * mass * const.k * T / const.h**2)**1.5 * 1e-6
emission = sigma_cm2 * v_cm * Nc_cm3 * np.exp(-trap_depth / kT)


def log_law(t):
    return lam0 * np.log1p(t / tau)


# ---------- thermal speed and Boltzmann factor from the Maxwell distribution ----------
speed_scale = np.sqrt(2 * const.k * T / mass) * 100
top = quad(lambda x: x**3 * np.exp(-x * x), 0, 12)[0]
bottom = quad(lambda x: x**2 * np.exp(-x * x), 0, 12)[0]
assert abs(speed_scale * top / bottom / v_cm - 1) < 1e-8
test_barrier = 0.1
x_min = np.sqrt(test_barrier / kT)
passed = quad(lambda x: x * np.exp(-x * x), x_min, 12)[0]
total = quad(lambda x: x * np.exp(-x * x), 0, 12)[0]
assert abs(passed / total / np.exp(-test_barrier / kT) - 1) < 1e-6


# ---------- barrier from the nonlinear Poisson-Boltzmann equation ----------
def poisson_boltzmann_barrier(lam):
    """Energy at r0 outside a line charge; variable x = ln r, u = U/kT."""
    strength = A * lam / kT
    x = np.linspace(np.log(r0), np.log(15 * L_D), 300)
    z = np.exp(x) / L_D

    def rhs(x, y):
        return np.vstack((y[1], -np.exp(2 * x) / L_D**2 * np.expm1(-y[0])))

    def edge(ya, yb):
        return np.array([ya[1] + strength, yb[0]])

    guess = np.vstack((strength * k0(z), -strength * z * k1(z)))
    sol = solve_bvp(rhs, edge, x, guess, tol=1e-6, max_nodes=20000)
    assert sol.success
    return kT * sol.sol(np.log(r0))[0]


pb_nodes = np.concatenate(([1e-4], np.arange(0.04, 0.401, 0.04)))
pb_ratio = np.array([poisson_boltzmann_barrier(p) / p for p in pb_nodes])
assert abs(pb_ratio[0] / alpha - 1) < 5e-3   # small charge: linear screening


# ---------- the law against the integrated rate equation ----------
def integrate_rate(times, lam_start=0.0, sites=np.inf, emit=0.0):
    """Numerical filling; scaled variables y = lam/lam0 and x = t/tau."""
    def rhs(x, y):
        free = 1 - y * lam0 / sites
        return free * np.exp(-y) - emit * tau * y
    x = np.asarray(times) / tau
    sol = solve_ivp(rhs, (0, x[-1]), [lam_start / lam0], method="LSODA",
                    t_eval=x, rtol=1e-9, atol=1e-11)
    assert sol.success
    return sol.y[0] * lam0


t_ref = 1e-3
times = np.array([0.01 * tau, 0.1 * tau, tau, 1e-6, 1e-5, 1e-4, t_ref, 1e-2])
numeric = integrate_rate(times)
assert np.allclose(numeric, log_law(times), rtol=1e-5)
for t, lam in zip(times[:2], numeric[:2]):
    assert G0 * t * (1 - t / (2 * tau)) < lam < G0 * t
lam_initial = 0.05
tau_initial = tau * np.exp(lam_initial / lam0)
restart = integrate_rate(times, lam_start=lam_initial)
assert np.allclose(restart, lam_initial + lam0 * np.log1p(times / tau_initial),
                   rtol=1e-5)
t_linear = tau * brentq(lambda x: np.log1p(x) / x - 0.95, 1e-3, 1)

# ---------- the law against single random captures on a long line ----------
rng = np.random.default_rng(7)
length = 20000.0
captures = np.arange(int(1.15 * log_law(t_ref) * length))
mean_wait = np.exp(captures / (length * lam0)) / (G0 * length)
arrival = np.cumsum(rng.exponential(1.0, (200, captures.size)) * mean_wait, axis=1)
sim_short = (arrival <= 0.1 * tau).sum(axis=1).mean() / length
sim_long = (arrival <= t_ref).sum(axis=1).mean() / length
assert abs(sim_short / log_law(0.1 * tau) - 1) < 0.05   # statistical error 1.2 %
assert abs(sim_long / log_law(t_ref) - 1) < 0.005
del arrival

# ---------- finite number of sites ----------
finite = integrate_rate(times, sites=N_L)
s = N_L / lam0
t_exact = N_L / G0 * np.exp(s) * (exp1(s * (1 - finite / N_L)) - exp1(s))
assert np.allclose(t_exact[2:], times[2:], rtol=1e-4)
shortfall = log_law(times) - finite
assert np.all(shortfall[2:] > 0)
assert np.all(shortfall[2:] <= -lam0 * np.log(1 - finite[2:] / N_L))

# ---------- reading the constants from the straight part ----------
fit_times = np.logspace(-6, -3, 31)


def read_constants(filling):
    slope, offset = np.polyfit(np.log(fit_times), filling, 1)
    return slope, np.exp(-offset / slope)


fit_lam0, fit_tau = read_constants(integrate_rate(fit_times))
assert abs(fit_lam0 / lam0 - 1) < 3e-3 and abs(fit_tau / tau - 1) < 3e-2
fin_lam0, fin_tau = read_constants(integrate_rate(fit_times, sites=N_L))

# ---------- emission and the final equilibrium ----------
with_emission = integrate_rate(times, sites=N_L, emit=emission)
fermi = kT * np.log(n_cm3 / Nc_cm3)
lam_eq = brentq(lambda p: p - N_L / (1 + np.exp((alpha * p - trap_depth - fermi) / kT)),
                1e-6, 0.99 * N_L)
late = integrate_rate([1.0, 1000.0], sites=N_L, emit=emission)[-1]
assert abs(late / lam_eq - 1) < 1e-4
t_eq = tau * np.expm1(lam_eq / lam0)

# ---------- filling through any barrier, by quadrature of dt = d(lam)/rate ----------
grid = np.linspace(0, 0.8, 8001)


def fill(barrier, t):
    elapsed = cumulative_trapezoid(np.exp(barrier / kT), grid, initial=0) / G0
    return np.interp(t, elapsed, grid)


assert abs(fill(alpha * grid, t_ref) / log_law(t_ref) - 1) < 1e-4

barrier_pb = grid * np.interp(grid, pb_nodes, pb_ratio)
assert fill(barrier_pb, t_ref) < pb_nodes[-1]


# ---------- discrete charges: barrier midway between two trapped electrons ----------
def midway_barrier(lam):
    return -A * lam * np.log(np.tanh(1 / (4 * lam * L_D)))


distance = (np.arange(4000) + 0.5) / 0.2
direct_sum = 2 * np.sum(A / 2 / distance * np.exp(-distance / L_D))
assert abs(direct_sum / midway_barrier(0.2) - 1) < 1e-8
barrier_mid = np.zeros_like(grid)
barrier_mid[1:] = midway_barrier(grid[1:])

# ---------- tunnelling through the top of the barrier (WKB estimate) ----------
kinetic = const.hbar**2 / (2 * mass) / q * 1e18
radius = np.geomspace(r0, 10 * L_D, 1200)
shape = A * k0(radius / L_D)


def wkb_action(lam, energies):
    excess = np.clip(lam * shape[None, :] - energies[:, None], 0, None)
    return trapezoid(np.sqrt(excess / kinetic), radius, axis=1)


def tunnel_barrier(lam):
    height = alpha * lam
    energies = np.linspace(0, height, 300)
    weight = np.exp(-energies / kT - 2 * wkb_action(lam, energies))
    return -kT * np.log(trapezoid(weight, energies) / kT + np.exp(-height / kT))


e_half = 0.5 * alpha * 0.2
r_turn = brentq(lambda r: 0.2 * A * k0(r / L_D) - e_half, r0, 10 * L_D)
fine = quad(lambda r: np.sqrt(max(0.2 * A * k0(r / L_D) - e_half, 0) / kinetic),
            r0, r_turn)[0]
assert abs(wkb_action(0.2, np.array([e_half]))[0] / fine - 1) < 0.01
tunnel_nodes = np.arange(0.02, 0.801, 0.02)
tunnel_values = np.array([tunnel_barrier(p) for p in tunnel_nodes])
assert np.all(tunnel_values < alpha * tunnel_nodes)
barrier_tun = np.interp(grid, np.append(0, tunnel_nodes), np.append(0, tunnel_values))

# ---------- other neglected effects ----------
lam_ref = log_law(t_ref)
trapped_cm3 = lam_ref * 1e7 * disl_density_cm2
diffusion = mobility * kT
supply_drop = (G0 * 1e7) * np.log(L_D / r0) / (2 * np.pi * diffusion * n_cm3)
half_distance = 1e7 / np.sqrt(np.pi * disl_density_cm2)

# ---------- output ----------
print(f"Inputs: T = {T:.0f} K, eps_r = {eps_r}, mass = {mass_ratio} m_e")
print(f"n = {n_cm3:.1e} cm^-3, sigma = {sigma_cm2:.1e} cm2, r0 = {r0} nm")
print(f"site spacing = {site_spacing} nm, trap depth = {trap_depth} eV")
print(f"dislocations = {disl_density_cm2:.1e} cm^-2, mobility = {mobility:.0f} cm2/Vs")
print(f"kT = {kT:.5f} eV;  A = {A:.4f} eV nm;  L_D = {L_D:.2f} nm")
print(f"K0(r0/L_D) = {k0(r0 / L_D):.3f};  alpha = {alpha:.4f} eV nm")
print(f"lam0 = {lam0:.5f} per nm;  N_L = {N_L:.3f} per nm")
print(f"thermal speed = {v_cm:.3e} cm/s")
print(f"capture rate per site without barrier = {site_rate:.3e} 1/s")
print(f"isolated point traps: filling time constant = {1e9 / site_rate:.0f} ns")
print(f"G0 = {G0:.3e} per nm per s;  tau = {tau * 1e9:.3f} ns")
print(f"linear law is 5 % too high at t = {t_linear * 1e9:.3f} ns")
print(f"slope = {lam0 * np.log(10):.5f} per nm per decade")
for t, label in zip(times, ("0.01 tau", "0.1 tau", "tau", "1 us", "10 us",
                            "100 us", "1 ms", "10 ms")):
    print(f"t = {label:8s}: log law {log_law(t):.6f}, G0*t {G0 * t:.4g} per nm")
print(f"random captures: 0.1 tau {sim_short:.6f}, 1 ms {sim_long:.5f} per nm")
print(f"barrier at 1 ms = {alpha * lam_ref:.4f} eV = {lam_ref / lam0:.2f} kT")
print(f"electron spacing at 1 ms = {1 / lam_ref:.2f} nm, at lam0 = {1 / lam0:.1f} nm")
print(f"trapped concentration at 1 ms = {trapped_cm3:.3e} cm^-3")
print(f"residual charge {lam_initial} per nm: tau_i = {tau_initial * 1e9:.1f} ns")
print(f"fit 1 us-1 ms, log law: lam0 {fit_lam0:.5f} per nm, tau {fit_tau * 1e9:.3f} ns")
print(f"fit, finite sites: lam0 {fin_lam0:.5f} per nm, tau {fin_tau * 1e9:.3f} ns")
print("Neglected effects")
print(f"sites filled at 1 ms = {100 * lam_ref / N_L:.1f} %")
print(f"finite sites: lam(1 ms) = {finite[6]:.5f} per nm")
print(f"finite sites and emission: 1 ms {with_emission[6]:.5f}, "
      f"10 ms {with_emission[7]:.5f} per nm")
print(f"emission rate = {emission:.3f} 1/s;  final lam = {lam_eq:.4f} per nm")
print(f"log law reaches the final lam at t = {t_eq:.3f} s")
print(f"nonlinear screening: barrier/lam = {pb_ratio[0]:.4f} (lam -> 0), "
      f"{np.interp(lam_ref, pb_nodes, pb_ratio):.4f} (1 ms) eV nm")
print(f"barrier at 1 ms charge: midway {midway_barrier(lam_ref):.4f} eV, "
      f"with tunnelling {tunnel_barrier(lam_ref):.4f} eV")
print("Filling at 1 ms, no emission or site limit (can exceed final lam); slopes for 1-10 us and 0.1-1 ms (per nm, per decade)")
for name, barrier in (("proportional", alpha * grid), ("nonlinear", barrier_pb),
                      ("midway", barrier_mid), ("tunnelling", barrier_tun)):
    early = fill(barrier, 1e-5) - fill(barrier, 1e-6)
    last = fill(barrier, 1e-3) - fill(barrier, 1e-4)
    print(f"  {name:12s}: {fill(barrier, t_ref):.4f}; {early:.4f}, {last:.4f}")
print(f"diffusion supply, ignoring the mean free path: relative rate loss {supply_drop:.1e}")
print(f"degeneracy: n/N_c = {n_cm3 / Nc_cm3:.4f}")
print(f"free electrons lost at 1 ms = {100 * trapped_cm3 / n_cm3:.2f} %")
print(f"radius of the area per dislocation = {half_distance:.0f} nm")
print(f"field at the core at 1 ms = {10 * A * lam_ref / r0:.2f} MV/cm")
print("ALL CHECKS PASSED")
```

Output:

```
Inputs: T = 300 K, eps_r = 9.5, mass = 0.2 m_e
n = 1.0e+16 cm^-3, sigma = 1.0e-17 cm2, r0 = 0.5 nm
site spacing = 0.52 nm, trap depth = 0.55 eV
dislocations = 1.0e+08 cm^-2, mobility = 800 cm2/Vs
kT = 0.02585 eV;  A = 0.3032 eV nm;  L_D = 36.84 nm
K0(r0/L_D) = 4.416;  alpha = 1.3387 eV nm
lam0 = 0.01931 per nm;  N_L = 1.923 per nm
thermal speed = 2.406e+07 cm/s
capture rate per site without barrier = 2.406e+06 1/s
isolated point traps: filling time constant = 416 ns
G0 = 4.627e+06 per nm per s;  tau = 4.174 ns
linear law is 5 % too high at t = 0.447 ns
slope = 0.04447 per nm per decade
t = 0.01 tau: log law 0.000192, G0*t 0.0001931 per nm
t = 0.1 tau : log law 0.001841, G0*t 0.001931 per nm
t = tau     : log law 0.013386, G0*t 0.01931 per nm
t = 1 us    : log law 0.105887, G0*t 4.627 per nm
t = 10 us   : log law 0.150281, G0*t 46.27 per nm
t = 100 us  : log law 0.194740, G0*t 462.7 per nm
t = 1 ms    : log law 0.239205, G0*t 4627 per nm
t = 10 ms   : log law 0.283671, G0*t 4.627e+04 per nm
random captures: 0.1 tau 0.001863, 1 ms 0.23921 per nm
barrier at 1 ms = 0.3202 eV = 12.39 kT
electron spacing at 1 ms = 4.18 nm, at lam0 = 51.8 nm
trapped concentration at 1 ms = 2.392e+14 cm^-3
residual charge 0.05 per nm: tau_i = 55.6 ns
fit 1 us-1 ms, log law: lam0 0.01930 per nm, tau 4.156 ns
fit, finite sites: lam0 0.01910 per nm, tau 4.098 ns
Neglected effects
sites filled at 1 ms = 12.4 %
finite sites: lam(1 ms) = 0.23688 per nm
finite sites and emission: 1 ms 0.23685, 10 ms 0.28043 per nm
emission rate = 0.311 1/s;  final lam = 0.3363 per nm
log law reaches the final lam at t = 0.152 s
nonlinear screening: barrier/lam = 1.3394 (lam -> 0), 1.4866 (1 ms) eV nm
barrier at 1 ms charge: midway 0.2584 eV, with tunnelling 0.2123 eV
Filling at 1 ms, no emission or site limit (can exceed final lam); slopes for 1-10 us and 0.1-1 ms (per nm, per decade)
  proportional: 0.2392; 0.0444, 0.0445
  nonlinear   : 0.2193; 0.0401, 0.0385
  midway      : 0.2841; 0.0481, 0.0429
  tunnelling  : 0.3509; 0.0660, 0.0688
diffusion supply, ignoring the mean free path: relative rate loss 1.5e-04
degeneracy: n/N_c = 0.0045
free electrons lost at 1 ms = 2.39 %
radius of the area per dislocation = 564 nm
field at the core at 1 ms = 1.45 MV/cm
ALL CHECKS PASSED
```
